**Supercell correction for a vertical defect transition**

For a defect of charge $q$ that changes by $\Delta q$ with frozen ions, the program tests the correction $C=(\alpha/L)[q\Delta q/\epsilon_s+\Delta q^2/(2\epsilon_\infty)]$, isolated minus supercell energy, in Hartree atomic units. Here $L$ is the side of the cubic cell, $\alpha$ its Madelung constant, and $\epsilon_s$ and $\epsilon_\infty$ are the static and electronic permittivities. An explicit crystal of electronic and ionic dipoles is solved in four supercells, and the program asserts that the fitted $1/L$ coefficients agree with the formula within 0.002 $e^2$ for four transitions. It also asserts that putting $\epsilon_\infty$ in the cross term fails when $q\ne0$, and that the later relaxation energy follows its own formula. Further assertions cover the Madelung constant, the finite radius of the charge, the anisotropic image potential and the near-cubic decay of the remaining error with $1/L$. For a carbon acceptor in a 96-atom GaN cell with rough permittivities, the output gives corrections of −0.03 eV for absorption, −0.20 eV for the zero-phonon energy and −0.37 eV for emission.

## Program and output

```python
# RESULT UNDER TEST
# A defect of charge q (ions relaxed for q) changes its charge by dq with the
# ions frozen. In a cubic supercell of side L the vertical energy must be
# corrected by  C = (alpha/L) * (q*dq/eps_static + dq**2/(2*eps_high)),
# where E(isolated) = E(supercell) + C, and alpha/L is minus the potential that
# a unit charge feels from its periodic images and the neutralizing background.
# eps_static: electrons and ions respond; eps_high: electrons only.
# Lattice-model energies are in e^2/a (Gaussian form), a = lattice constant.
import numpy as np
from scipy.special import erfc
from scipy.integrate import quad
from scipy import constants as const


def integer_grid(m):
    r = np.arange(-m, m + 1)
    return np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T


def image_potential(cell, split=1.0):
    """Ewald potential at a unit charge from its images and background."""
    volume = abs(np.linalg.det(cell))
    eta = split * np.sqrt(np.pi) / volume ** (1 / 3)
    n = integer_grid(6)
    n = n[np.any(n != 0, axis=1)]
    r = np.linalg.norm(n @ cell, axis=1)
    g2 = np.sum((n @ (2 * np.pi * np.linalg.inv(cell).T)) ** 2, axis=1)
    return (np.sum(erfc(eta * r) / r)
            + 4 * np.pi / volume * np.sum(np.exp(-g2 / (4 * eta**2)) / g2)
            - 2 * eta / np.sqrt(np.pi) - np.pi / (eta**2 * volume))


def screened_potential(cell, eps_diag):
    """Image potential in a medium with a diagonal permittivity tensor."""
    eps_diag = np.asarray(eps_diag, float)
    return image_potential(cell / np.sqrt(eps_diag)) / np.sqrt(np.prod(eps_diag))


def vertical_correction(q, dq, v_static, v_high):
    return -(q * dq * v_static + 0.5 * dq**2 * v_high)


# ---- Madelung constant: Ewald against a direct sum over neutral cubes ----
alpha = -image_potential(np.eye(3))
assert abs(alpha + image_potential(np.eye(3), 1.3)) < 1e-10
m_direct = 40
pts = integer_grid(m_direct)
dist = np.sqrt(np.sum(pts**2, axis=1))
cube_integral = 3 * np.log(2 + np.sqrt(3)) - np.pi / 2   # of 1/r, unit cube
direct = (np.sum(1 / dist[dist > 0])
          - cube_integral * (2 * m_direct + 1) ** 2)
alpha_direct = -(direct - np.pi / 6)   # pi/6: mean potential of neutral cubes
assert abs(alpha - alpha_direct) < 1e-4


# ---- Gaussian charge in a periodic cell: finite radius and anisotropy ----
def gaussian_excess(cell, eps_diag, sigma):
    """Supercell minus isolated energy of a unit Gaussian charge (uniaxial)."""
    volume = abs(np.linalg.det(cell))
    n = integer_grid(16)
    n = n[np.any(n != 0, axis=1)]
    k = n @ (2 * np.pi * np.linalg.inv(cell).T)
    periodic = 2 * np.pi / volume * np.sum(
        np.exp(-np.sum(k**2, axis=1) * sigma**2) / (k**2 @ np.array(eps_diag)))
    mean_inverse = quad(lambda u: 1 / (eps_diag[0]
                        + (eps_diag[2] - eps_diag[0]) * u**2), 0, 1)[0]
    return periodic - mean_inverse / (2 * np.sqrt(np.pi) * sigma)


a_gan, c_gan = 0.319, 0.519                      # nm, rough
ortho = np.array([a_gan, np.sqrt(3) * a_gan, c_gan])   # 8 atoms
cell_small = np.diag(ortho * [3, 2, 2])
cell_large = np.diag(ortho * [5, 3, 3])
sig = 0.1
mean_square_radius = 3 * sig**2
expected = (0.5 * image_potential(cell_small) + 2 * np.pi * mean_square_radius
            / (3 * np.linalg.det(cell_small)))
assert abs(gaussian_excess(cell_small, [1.0, 1.0, 1.0], sig) - expected) < 1e-6
test_eps = [5.0, 5.0, 9.0]
sigmas = np.array([0.08, 0.10, 0.12])
excess = [gaussian_excess(cell_small, test_eps, s) for s in sigmas]
point_limit = np.linalg.solve(
    np.stack([sigmas**0, sigmas**2, sigmas**4], axis=1), excess)[0]
assert abs(2 * point_limit - screened_potential(cell_small, test_eps)) < 1e-4

# ---- Explicit polarizable crystal: electronic and ionic dipoles ----
WIDTH = 0.3                       # Gaussian width of charges and dipoles, in a
SPRING_EL, SPRING_ION = 2.0, 3.0  # restoring constants, in e^2/a^3 units
SITES = np.array([[0.0, 0.0, 0.0], [0.5, 0.5, 0.5]])   # electronic, ionic
EL, ION = slice(0, 3), slice(3, 6)


def lattice_modes(n):
    """Quadratic energy of an n*n*n supercell, one block per wave vector."""
    r = np.arange(n) - n // 2
    k = 2 * np.pi / n * np.array(
        np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
    kk = k[:, None, :] + 2 * np.pi * integer_grid(2)[None, :, :]
    k2 = np.sum(kk**2, axis=2)
    nonzero = k2 > 1e-12
    weight = np.where(nonzero, 4 * np.pi * np.exp(-k2 * WIDTH**2)
                      / np.where(nonzero, k2, 1.0), 0.0)
    couple = np.concatenate(
        [-1j * kk * np.exp(-1j * (kk @ s))[..., None] for s in SITES], axis=2)
    stiff = np.matmul((weight[..., None] * couple.conj()).transpose(0, 2, 1),
                      couple)
    stiff = stiff + np.diag([SPRING_EL] * 3 + [SPRING_ION] * 3)
    drive = np.sum(weight[..., None] * couple, axis=1)
    return np.sum(weight, axis=1), drive, stiff


def solve_blocks(matrix, rhs):
    return np.linalg.solve(matrix, rhs[..., None])[..., 0]


def crystal_energy(modes, charge, dipoles):
    bare, drive, stiff = modes
    linear = np.sum(drive * dipoles, axis=1).real
    mp = np.matmul(stiff, dipoles[..., None])[..., 0]
    quadratic = np.sum(dipoles.conj() * mp, axis=1).real
    return np.mean(0.5 * bare * charge**2 + charge * linear + 0.5 * quadratic)


def relax_all(modes, charge):
    return solve_blocks(modes[2], -charge * modes[1].conj())


def relax_electrons(modes, charge, old_dipoles):
    _, drive, stiff = modes
    new = old_dipoles.copy()
    push = np.matmul(stiff[:, EL, ION], old_dipoles[:, ION, None])[..., 0]
    new[:, EL] = solve_blocks(stiff[:, EL, EL],
                              -(charge * drive[:, EL].conj() + push))
    return new


# permittivities from the response to a uniform macroscopic field along x
uniform = lattice_modes(1)[2][0].real
field = np.array([1.0, 0, 0, 1.0, 0, 0])
resp = np.linalg.solve(uniform, field)
model_static = 1 + 4 * np.pi * (resp[0] + resp[3])
model_high = 1 + 4 * np.pi * np.linalg.solve(uniform[EL, EL], field[EL])[0]

sizes = np.array([6, 8, 10, 12])
all_modes = [lattice_modes(n) for n in sizes]
inv = 1.0 / sizes
fit_matrix = np.stack([inv**0, inv, inv**3, inv**5], axis=1)


def model_energies(q, dq):
    """Vertical energy and later relaxation energy for every supercell."""
    vertical, relaxation = [], []
    for modes in all_modes:
        start = relax_all(modes, q)
        frozen = relax_electrons(modes, q + dq, start)
        e_frozen = crystal_energy(modes, q + dq, frozen)
        vertical.append(e_frozen - crystal_energy(modes, q, start))
        relaxation.append(e_frozen - crystal_energy(
            modes, q + dq, relax_all(modes, q + dq)))
    return np.array(vertical), np.array(relaxation)


print("Madelung constant alpha, Ewald / direct sum: %.6f / %.6f"
      % (alpha, alpha_direct))
print("Lattice model (energies in e^2/a, sides in a)")
print("  spring constants, electronic / ionic: %.1f / %.1f e^2/a^3"
      % (SPRING_EL, SPRING_ION))
print("  Gaussian width: %.1f a" % WIDTH)
print("  eps_static = %.4f, eps_high = %.4f" % (model_static, model_high))
print("  1/L coefficient of the supercell vertical energy (e^2):")
print("   q  dq   fitted   formula  eps_high in cross term")
TOL = 2e-3     # truncation of the fit in powers of 1/L
for q, dq in [(-1, 1), (0, -1), (1, 1), (2, -1)]:
    vertical, relaxation = model_energies(q, dq)
    slope = np.linalg.solve(fit_matrix, vertical)[1]
    formula = -vertical_correction(q, dq, -alpha / model_static,
                                   -alpha / model_high)
    wrong = -vertical_correction(q, dq, -alpha / model_high,
                                 -alpha / model_high)
    assert abs(slope - formula) < TOL
    if q != 0:
        assert abs(slope - wrong) > 50 * TOL
    relax_slope = np.linalg.solve(fit_matrix, relaxation)[1]
    relax_formula = -0.5 * alpha * dq**2 * (1 / model_high - 1 / model_static)
    assert abs(relax_slope - relax_formula) < TOL
    print("  %2d  %2d  %8.5f  %8.5f  %8.5f" % (q, dq, slope, formula, wrong))
print("  1/L coefficient of relaxation energy, fitted / formula: %.5f / %.5f"
      % (relax_slope, relax_formula))

vertical, _ = model_energies(1, 1)
limit = np.linalg.solve(fit_matrix, vertical)[0]
corrected = vertical + vertical_correction(
    1, 1, -alpha / model_static, -alpha / model_high) / sizes
print("  q=1, dq=1: isolated limit %.5f" % limit)
for n, raw, cor in zip(sizes, vertical, corrected):
    print("   L = %2d: raw %.5f, corrected %.5f" % (n, raw, cor))
rest = np.abs(corrected - limit)
power = np.log(rest[1] / rest[3]) / np.log(sizes[3] / sizes[1])
assert abs(power - 3) < 0.3
print("  remaining error falls as L^-%.2f" % power)

# ---- Worked example: carbon acceptor in GaN, rough parameters ----
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
eps_static, eps_high = 9.8, 5.3
static_tensor, high_tensor = [9.5, 9.5, 10.4], [5.25, 5.25, 5.4]
print("GaN, carbon acceptor; rough inputs: a = %.3f nm, c = %.3f nm"
      % (a_gan, c_gan))
print("  eps_static = %.1f, eps_high = %.1f" % (eps_static, eps_high))


def three_corrections(v_static, v_high):
    """Absorption, zero-phonon and emission energy corrections."""
    absorption = vertical_correction(-1, 1, v_static, v_high)
    zero_phonon = 0.5 * v_static       # neutral minus singly charged, relaxed
    emission = -vertical_correction(0, -1, v_static, v_high)
    return np.array([absorption, zero_phonon, emission])


for atoms, cell in [(96, cell_small), (360, cell_large)]:
    side = np.linalg.det(cell) ** (1 / 3)
    unit = alpha * coulomb / side
    simple = three_corrections(-unit / eps_static, -unit / eps_high)
    tensor = three_corrections(coulomb * screened_potential(cell, static_tensor),
                               coulomb * screened_potential(cell, high_tensor))
    print("  %d atoms: edges %.3f x %.3f x %.3f nm, L = %.4f nm"
          % (atoms, *np.diag(cell), side))
    print("   alpha e^2/(4 pi eps0 L) = %.4f eV" % unit)
    print("   absorption: cross %.4f eV, self %.4f eV"
          % (-unit / eps_static, 0.5 * unit / eps_high))
    print("   absorption / zero-phonon / emission: %.4f / %.4f / %.4f eV"
          % tuple(simple))
    print("   same, true cell shape and tensors: %.4f / %.4f / %.4f eV"
          % tuple(tensor))
    print("   absorption with one permittivity, static / high: %.4f / %.4f eV"
          % (-0.5 * unit / eps_static, -0.5 * unit / eps_high))
    if atoms == 96:
        unit_small, volume_small = unit, side**3

# ---- Sizes of neglected effects, 96-atom cell ----
print("Neglected effects (96 atoms where a cell matters; inputs rough)")
print("  tensors, perpendicular / parallel: static %.1f / %.1f, high %.2f / %.2f"
      % (static_tensor[0], static_tensor[2], high_tensor[0], high_tensor[2]))
radius = 0.15
print("  charge radius %.2f nm, emission: %.4f eV" % (radius,
      2 * np.pi * radius**2 * coulomb / (3 * eps_high * volume_small)))
print("  eps_high 10%% larger, absorption: %.4f eV"
      % (0.5 * unit_small / eps_high * (1 / 1.1 - 1)))
print("  eps_static 3%% larger (hot device), absorption: %.4f eV"
      % (unit_small / eps_static * (1 - 1 / 1.03)))
density, temperature = 1e16, 300.0               # cm^-3, K
debye = 1e9 * np.sqrt(eps_static * const.epsilon_0 * const.k * temperature
                      / (density * 1e6 * const.e**2))
print("  carriers %.0e cm^-3, %.0f K: Debye length %.1f nm, shift %.4f eV"
      % (density, temperature, debye, coulomb / (eps_static * debye)))
field_mv, mass = 1.0, 0.2                        # MV/cm, electron masses
blur = (const.hbar**2 * (const.e * field_mv * 1e8) ** 2
        / (2 * mass * const.m_e)) ** (1 / 3) / const.e
print("  field %.1f MV/cm, mass %.1f m_e: absorption edge blurred by %.3f eV"
      % (field_mv, mass, blur))
print("all good")
```

Printed output:

```
Madelung constant alpha, Ewald / direct sum: 2.837297 / 2.837301
Lattice model (energies in e^2/a, sides in a)
  spring constants, electronic / ionic: 2.0 / 3.0 e^2/a^3
  Gaussian width: 0.3 a
  eps_static = 10.9771, eps_high = 5.5501
  1/L coefficient of the supercell vertical energy (e^2):
   q  dq   fitted   formula  eps_high in cross term
  -1   1   0.00355   0.00287   0.25561
   0  -1  -0.25473  -0.25561  -0.25561
   1   1  -0.51302  -0.51408  -0.76682
   2  -1   0.26183   0.26134   0.76682
  1/L coefficient of relaxation energy, fitted / formula: -0.12559 / -0.12637
  q=1, dq=1: isolated limit 0.79249
   L =  6: raw 0.70814, corrected 0.79382
   L =  8: raw 0.72864, corrected 0.79290
   L = 10: raw 0.74128, corrected 0.79269
   L = 12: raw 0.74977, corrected 0.79261
  remaining error falls as L^-2.89
GaN, carbon acceptor; rough inputs: a = 0.319 nm, c = 0.519 nm
  eps_static = 9.8, eps_high = 5.3
  96 atoms: edges 0.957 x 1.105 x 1.038 nm, L = 1.0316 nm
   alpha e^2/(4 pi eps0 L) = 3.9606 eV
   absorption: cross -0.4041 eV, self 0.3736 eV
   absorption / zero-phonon / emission: -0.0305 / -0.2021 / -0.3736 eV
   same, true cell shape and tensors: -0.0305 / -0.2011 / -0.3717 eV
   absorption with one permittivity, static / high: -0.2021 / -0.3736 eV
  360 atoms: edges 1.595 x 1.658 x 1.557 nm, L = 1.6027 nm
   alpha e^2/(4 pi eps0 L) = 2.5493 eV
   absorption: cross -0.2601 eV, self 0.2405 eV
   absorption / zero-phonon / emission: -0.0196 / -0.1301 / -0.2405 eV
   same, true cell shape and tensors: -0.0194 / -0.1298 / -0.2402 eV
   absorption with one permittivity, static / high: -0.1301 / -0.2405 eV
Neglected effects (96 atoms where a cell matters; inputs rough)
  tensors, perpendicular / parallel: static 9.5 / 10.4, high 5.25 / 5.40
  charge radius 0.15 nm, emission: 0.0117 eV
  eps_high 10% larger, absorption: -0.0340 eV
  eps_static 3% larger (hot device), absorption: 0.0118 eV
  carriers 1e+16 cm^-3, 300 K: Debye length 37.4 nm, shift 0.0039 eV
  field 1.0 MV/cm, mass 0.2 m_e: absorption edge blurred by 0.124 eV
all good
```
